# Why Pearson IV Implant Tails Are Algebraic, and Which Moments Exist

**Question.** A Pearson IV implant profile is fixed by four numbers: projected range, straggle, skewness and kurtosis. Why do its tails fall as a power of distance rather than exponentially, and up to which order do its moments exist when the skewness is −0.5 and the kurtosis is 4?

**Answer.** The tail law follows from how the logarithmic slope of the profile behaves far from the peak. Let \(x\) be depth, \(R\) the projected range, \(\sigma\) the straggle and \(\Phi\) the dose, and write the concentration as

\[
C(x)=\frac{\Phi}{\sigma}\,f(s),\qquad s=\frac{x-R}{\sigma}.
\]

The density \(f\) has unit area, mean 0 and variance 1. Its third moment is the skewness \(g\) and its fourth is the kurtosis \(k\), counted so that a Gaussian has \(k=3\). For now \(s\) runs over the whole real line, as if the wafer had no surface. Pearson's equation is

\[
\frac{f'}{f}=\frac{s-a}{D(s)},\qquad D(s)=b_0+b_1s+b_2s^2 .
\]

**The mechanism**

An exponential tail needs a slope \(f'/f\) that tends to a nonzero constant. Here a linear numerator stands over a quadratic denominator, so if \(s\) can grow without limit,

\[
\frac{f'}{f}\to\frac{1}{b_2 s}.
\]

The slope dies away as \(1/s\). Integration gives \(\ln f\simeq(1/b_2)\ln|s|\) plus a constant, which is a power law. It decays if \(b_2<0\):

\[
f\propto|s|^{-p},\qquad p=-\frac1{b_2}.
\]

The quadratic is therefore necessary but not sufficient. Its leading coefficient must be negative, and the density must occupy an unbounded interval. In type IV, \(D\) has no real root and both tails extend to infinity.

**From the four moments to the exponent**

Let \(M_n=\int s^nf\,ds\). Multiply Pearson's equation by \(s^nDf\) and integrate. On the left, integrate by parts. The boundary term vanishes if \(s^{n+2}f\to0\), which requires \(n+2<p\). Then

\[
-nb_0M_{n-1}-(n+1)b_1M_n-(n+2)b_2M_{n+1}=M_{n+1}-aM_n .
\]

For \(n=0\), with \(M_0=1\) and \(M_1=0\), this gives \(b_1=a\). Putting that back and collecting terms,

\[
[1+(n+2)b_2]\,M_{n+1}=-naM_n-nb_0M_{n-1}. \tag{1}
\]

The cases \(n=1,2,3\), with \(M_2=1\), \(M_3=g\), \(M_4=k\), are

\[
1+3b_2=-b_0,\qquad (1+4b_2)g=-2a,
\]
\[
(1+5b_2)k=-3ag-3b_0 .
\]

The first two express \(b_0\) and \(a\) through \(b_2\). Substituted into the third, they give

\[
(1+5b_2)k=\tfrac32g^2(1+4b_2)+3(1+3b_2).
\]

Multiply by 2 and gather the terms in \(b_2\):

\[
2k-3g^2-6=-b_2A,\qquad A=10k-12g^2-18 .
\]

Hence

\[
b_2=-\frac{2k-3g^2-6}{A},\quad a=-\frac{g(k+3)}{A},\quad b_0=-\frac{4k-3g^2}{A}.
\]

For \(g=-0.5\) and \(k=4\), \(A=40-3-18=19\), so

\[
b_2=-\frac{1.25}{19}=-0.0658,\quad a=\frac{3.5}{19}=0.184,\quad b_0=-\frac{15.25}{19}=-0.803 .
\]

There is no real root if \(q^2=4b_0b_2-a^2\) is positive. Here \(q=0.421\), so the profile is type IV, with

\[
p=\frac{19}{1.25}=15.2 .
\]

**The full density and its two tails**

Since \(D'=a+2b_2s\), the numerator splits as

\[
s-a=\frac{D'}{2b_2}-\left(\frac{a}{2b_2}+a\right).
\]

The first part integrates to \(\ln(-D)/(2b_2)\), because \(D\) is negative everywhere. For the second, complete the square: \(4b_2D=w^2+q^2\) with \(w=2b_2s+a\) and \(dw=2b_2\,ds\). Then

\[
\int\frac{ds}{D}=\int\frac{2\,dw}{w^2+q^2}=\frac2q\arctan\frac wq ,
\]

and therefore

\[
\ln f=\text{const}-\frac p2\ln(-D)-G\arctan\frac{2b_2s+a}{q},
\]
\[
G=\frac{a/b_2+2a}{q}=-5.775 .
\]

The arctangent saturates at \(\mp\pi/2\) as \(s\to\pm\infty\), the upper sign belonging to the deep side because \(b_2<0\). It therefore changes the amplitude of each tail but not the exponent. The ratio of deep to shallow amplitude is \(e^{\pi G}=1.3\times10^{-8}\). Negative skewness makes the deep tail far weaker, but both tails fall as \(|s|^{-15.2}\).

**Which moments exist**

In either tail, the absolute moment of order \(m\) depends on

\[
\int^{S}s^{m-p}\,ds=
\begin{cases}
\dfrac{S^{m-p+1}}{m-p+1}+\text{const}, & m\ne p-1,\\[2mm]
\ln S+\text{const}, & m=p-1 .
\end{cases}
\]

It converges as \(S\to\infty\) only if \(m<p-1\). Inserting \(p=A/(2k-3g^2-6)\) and separating off 4,

\[
p-1=4+\frac{12+3g^2}{2k-3g^2-6}=4+\frac{12.75}{1.25}=14.2 .
\]

Every absolute moment above order 14.2 diverges, and order 14.2 itself diverges logarithmically. At order 15, the contribution from each successive decade of distance grows by \(10^{0.8}=6.3\), which is also what direct integration over the deep tail gives. Removing the shallow tail at the wafer surface would not restore convergence, because the deep tail diverges by itself.

Recurrence (1) shows the same limit. The factor multiplying \(M_m\) is \(1+(m+1)b_2\), which vanishes at \(m=p-1\). At \(m=14\) it is still positive but only 0.013, and the moments rise from \(1.9\times10^7\) at order 12 to \(1.3\times10^{11}\) at order 14. The latter converges very slowly: its remainder beyond distance \(S\) falls as \(S^{-0.2}\), and 57% of the absolute moment comes from beyond 1000 straggles. Above the limit the recurrence can still return finite numbers, but they are not moments, since the discarded boundary term no longer vanishes.

The limit is sensitive to kurtosis. With the skewness held at −0.5, it is 55 for \(k=3.5\) and 7.9 for \(k=5\). For very large \(k\) it approaches 4 from above, as it must if the kurtosis used to build the profile is finite.

**What the other signs of \(b_2\) do**

If \(b_2=0\), then \(k=3+\tfrac32g^2\), which is 3.375 for \(g=-0.5\). The equations above give \(b_0=-1\) and \(a=-g/2=0.25\), so on the unbounded, shallow side

\[
\frac{f'}{f}=\frac{s-a}{as-1}\to\frac1a=4 .
\]

This tail is exponential, \(e^{4s}\) as \(s\to-\infty\), apart from a power factor. If the skewness also vanishes, then \(a=0\) and \(f'/f=-s\), which is the Gaussian.

If \(b_2>0\), as for \(g=-0.5\) and \(k=3\), the denominator is still quadratic, but it has a root on each side of the mean. The density ends at these roots, \(s=-6.36\) and \(s=2.36\). It has no infinite tail, and all its moments are finite.

**Why the deep tail can look exponential**

Take \(R=140\) nm, \(\sigma=50\) nm and \(\Phi=10^{14}\) cm\(^{-2}\), in the rough regime of a 40 keV boron implant in silicon. The local decay length, in straggles, is \(L=-f/f'=-D/(s-a)\). With \(u=s-a\), expanding \(D\) about \(s=a\) gives

\[
L=\frac Cu-a(1+2b_2)-b_2u,\qquad C=-(b_0+a^2+b_2a^2)=0.771 .
\]

On the deep side the first term falls with \(u\) and the last one rises. Setting \(dL/du=-C/u^2-b_2=0\) gives \(u=\sqrt{-C/b_2}=3.42\), or \(s=3.61\), and

\[
L_{\min}=2\sqrt{-Cb_2}-a(1+2b_2)=0.450-0.160=0.290 .
\]

This is 14.5 nm, reached at a depth of 320 nm. Around a minimum \(L\) changes little: it is 15.0, 14.7 and 15.8 nm at \(s=3\), 4 and 5. Over that span the concentration falls from \(3.7\times10^{16}\) to \(4.5\times10^{13}\) cm\(^{-3}\), nearly three decades that look almost straight on a logarithmic plot.

Farther out, \(L\) grows, and its ratio to \(s/p\) tends to 1. At \(s=10\) it is 28 nm, and the density is about 230 times the exponential continued from the minimum. Even there the pure power law has not been reached. Expanding the slope for large \(s\),

\[
-s\frac{f'}{f}\simeq p\left[1-\frac{a+a/b_2}{s}\right]=15.2\left[1+\frac{2.6}{s}\right],
\]

so the local exponent approaches its limit from above on the deep side. It is 17.7 at \(s=10\), 15.6 at \(s=100\) and 15.24 at \(s=1000\).

**What this means for a real implant**

The divergence belongs to the fitted function. A real wafer is finite, and so is the ion energy. If electronic stopping alone acted, with the Lindhard–Scharff form \(S_e\propto\sqrt E\), the path length would be \(\int_0^{E_0}dE/S_e=2E_0/S_e(E_0)\). With 130 eV/nm at 40 keV this is roughly 600 nm; the calculation uses its unrounded value, 616 nm or \(s=9.5\). It is an estimate rather than a strict bound, since channelled ions can lose energy more slowly. The fit places only about \(2\times10^3\) ions per cm\(^2\) beyond it, out of \(10^{14}\). They are negligible for the dose, yet they carry 13% of the deep-side moment of order 14.

The surface matters more to the moments. It lies at \(s=-2.8\), and the fit puts 0.9% of its dose above it, but 40% of its fourth moment. Cutting the profile at the surface and at the depth ceiling, then renormalizing, changes the skewness to −0.205 and the kurtosis to 3.01. If these values were used as Pearson inputs, \(2k-3g^2-6\) would be about −0.11, so \(b_2\) would be positive and the new profile would have bounded support. The exponent 15.2 thus depends on treating the four inputs as moments over the full line.

Channelling, which can occur in crystalline silicon, enters a single Pearson profile only through the four input moments. Here those moments are taken to describe the ions that are not channelled. Suppose, as a rough case, that 3% of the dose forms an exponential component starting at \(R\) with a decay length of 60 nm. At \(s=4\) it contributes \(1.8\times10^{16}\) cm\(^{-3}\), against \(1.2\times10^{15}\) from the Pearson profile. The depth at which boron meets a background of \(10^{15}\) cm\(^{-3}\) moves from 343 to 513 nm. In this example the channelled part becomes the larger one just before \(s=3\), where each part is near \(4\times10^{16}\) cm\(^{-3}\), and it hides the Pearson tail at the measurable concentrations below that. The power law does overtake the exponential in the end, but only where both are far below one ion per cubic centimetre.

Annealing moves this depth less in the cases tried. Without channelling, a Gaussian spread of 5.5 nm, from a rough diffusivity of \(1.5\times10^{-14}\) cm\(^2\)/s acting for 10 s, shifts it by 1 nm. A rough transient-enhanced spread of 20 nm shifts it by 14 nm. Neither blur changes the asymptotic exponent, because a power law is nearly constant across a fixed width once \(s\) is large enough. The remaining values are listed in the numerical output.

## Computed results

```
skewness -0.5, kurtosis 4.0 (dimensionless)
a = 0.18421, b0 = -0.80263, b2 = -0.065789 (straggle units)
q = 0.42105, G = -5.7750 (dimensionless)
tail exponent p = 15.2000, moment order limit = 14.2000
order limit at kurtosis 3.5: 55.00
order limit at kurtosis 5.0: 7.92
deep/shallow tail amplitude ratio = 1.320e-08
central moment 6 = 42.598 straggle^6
central moment 10 = 79214 straggle^10
central moment 12 = 1.8925e+07 straggle^12
central moment 14 = 1.338e+11 straggle^14
share of moment 14 beyond 1000 straggles = 0.570
order 15, deep side: growth per decade = 6.310
b2=0 case: kurtosis 3.375, slope limit 4.000 per straggle
b2>0 case, kurtosis 3: b2 = 0.0833, support -6.359 to 2.359 straggles
rough inputs: boron 40 keV, range 140 nm, straggle 50 nm
dose 1.0e+14 cm^-2, background 1.0e+15 cm^-3
peak: depth 149.2 nm, 8.606e+18 cm^-3
shortest decay length 14.52 nm at depth 320.4 nm (s = 3.607)
s=3: depth 290 nm, decay length 14.95 nm, local exponent 10.03
s=4: depth 340 nm, decay length 14.66 nm, local exponent 13.65
s=5: depth 390 nm, decay length 15.85 nm, local exponent 15.78
s=10: depth 640 nm, decay length 28.22 nm, local exponent 17.72
s=100: depth 5140 nm, decay length 320.73 nm, local exponent 15.59
s=1000: depth 50140 nm, decay length 3280.91 nm, local exponent 15.24
s=3: concentration 3.714e+16 cm^-3
s=4: concentration 1.216e+15 cm^-3
s=5: concentration 4.494e+13 cm^-3
s=10: concentration 2.944e+08 cm^-3
s=10: density / exponential continuation = 228
depth at background, Pearson IV alone = 342.9 nm
fraction above the surface = 0.909 %
share of fourth moment above surface = 40.5 %
electronic stopping at full energy = 129.9 eV/nm
depth ceiling = 616 nm (s = 9.52)
model ions beyond ceiling = 2.02e+03 cm^-2
deep-side share beyond ceiling: order 4 2.06e-07, order 14 0.133
cut profile: mean depth 141.57 nm, straggle 47.34 nm
cut profile: skewness -0.205, kurtosis 3.008
rough channelling: 3 % of dose, decay length 60 nm
channelled concentration at s=4: 1.78e+16 cm^-3
depth at background with channelling = 512.9 nm
rough anneal: D 1.5e-14 cm^2/s, 10 s, rms spread 5.48 nm
depth at background after that anneal = 343.9 nm
depth with rough enhanced spread 20 nm = 356.6 nm
```
